\section*{Band offsets by two-length macroscopic averaging and the cost of wrong lengths}

\section{Definitions and conventions}

A periodic superlattice has layers of two insulators, A and B, stacked along $z$. Each period of the stack contains two interfaces, one from A to B and one from B to A. Let $U(z)$ be the electrostatic potential energy of an electron, averaged over the plane of the layers. Deep inside each layer, $U$ repeats with the bulk period of that layer, $a$ in A and $b$ in B. For a statement about either layer the period is called $p$.

Energies are in eV, lengths in \AA, and charges in units of the elementary charge $e$. All offsets are B minus A. If $\rho(z)$ is the charge density, positive for ions, Poisson's equation for the electron energy is
\begin{equation}
U''(z)=K\rho(z),\qquad K=\frac{e}{\varepsilon_0}=180.951~\text{V\,\AA}.
\label{poisson}
\end{equation}
The sign is positive because the electrostatic potential $\phi$ obeys $\phi''=-e\rho/\varepsilon_0$, and the electron energy is $-e\phi$, whose value in eV is that of $-\phi$ in volts.

A bulk calculation gives the valence edge $E_v$ and the conduction edge $E_c$ together with the mean potential energy $\bar U$ of the same calculation. The zero of energy in an infinite periodic crystal is arbitrary, so $E_v^{B}-E_v^{A}$ from two separate bulk calculations has no meaning. The differences $E_v-\bar U$ do have one: adding a constant to $U$ adds the same constant to every eigenvalue and to $\bar U$.

Deep in a layer of the superlattice, the potential is the bulk potential plus a constant. If its local mean there is $M_A$ or $M_B$, the local valence edge is $M+(E_v-\bar U)$. Subtracting the two layers gives
\begin{equation}
\mathrm{VBO}=\Delta U+(E_v^{B}-\bar U_B)-(E_v^{A}-\bar U_A),
\qquad \Delta U=M_B-M_A .
\label{vbo}
\end{equation}
The conduction offset, CBO, follows on replacing $E_v$ by $E_c$. The remaining task is to extract the lineup $\Delta U$ from a function that oscillates by several eV within each layer.

\section{A model with a known lineup}

Each layer is built from neutral planes, one per period. A plane has ionic charge $+\sigma$ per area in a Gaussian of width $s_i$ and electronic charge $-\sigma$ in a Gaussian of width $s_e$, both centred on the plane. The parameters are round model values and represent no particular material: $a=2.5$, $b=3.0$, $s_i=0.3$ and $s_e=0.6$~\AA, with $\sigma_A=0.5$ and $\sigma_B=0.4~e/\text{\AA}^2$. Each layer has twelve cells, so the thicknesses are $t_A=30$ and $t_B=36$~\AA. At each interface a charge $q=0.005~e/\text{\AA}^2$ of electrons is moved from the A side to the B side over an arm $d=0.4$~\AA; both dipole sheets have Gaussian width 0.3~\AA.

This model permits a calculation of $\Delta U$ without any averaging procedure. Let $u(z)$ be the potential energy of one isolated plane, taken as zero far outside it. Because the plane is neutral and symmetric, $u$ and $u'$ vanish rapidly on both sides. Two integrations by parts, with vanishing boundary terms, give
\begin{align}
\int u\,dz&=-\int z\,u'\,dz=\frac12\int z^2u''\,dz\nonumber\\
&=\frac K2\int z^2\rho\,dz=-\frac K2\sigma(s_e^2-s_i^2).
\end{align}
In the last step the second moment of a normalized Gaussian is its squared width. One plane per period makes the bulk mean, on this scale, equal to $-K\sigma(s_e^2-s_i^2)/(2p)$. With $s_e^2-s_i^2=0.27~\text{\AA}^2$,
\begin{align}
M_A^{(0)}&=-\frac{180.951\times0.5\times0.27}{2\times2.5}=-4.886~\text{eV},\\
M_B^{(0)}&=-\frac{180.951\times0.4\times0.27}{2\times3.0}=-3.257~\text{eV}.
\end{align}
Going from A to B through the dipole, one first meets the sheet $+q$, which raises the slope of $U$ by $Kq$. The sheet $-q$ removes that slope after a distance $d$. The energy therefore rises by $Kqd=180.951\times0.005\times0.4=0.362$~eV. With one more digit kept in each term,
\begin{equation}
\Delta U=-3.2571+4.8857+0.3619=1.9905~\text{eV}.
\label{lineup}
\end{equation}

For the band edges, an electron with the free mass moves along $z$ in the prescribed potential, at zero in-plane momentum, and the first band is taken as filled. The potential is not self-consistent, and exchange and correlation are left out. Since $U$ depends on $z$ alone, in-plane motion is free and the gap belongs to this one-dimensional problem only. With in-plane motion allowed and $\sigma$ electrons per plane, the Fermi level would lie above $E_c$ in both layers. The model supplies band edges on which to try \eqref{vbo}; it is not a three-dimensional insulator. The first gap lies at the zone edge $k=\pi/p$. Plane-wave diagonalization there gives, relative to the bulk mean, $E_v=3.3719$ and $E_c=8.3987$~eV in A, and $E_v=1.9660$ and $E_c=6.1258$~eV in B. Equation \eqref{vbo} yields
\begin{align}
\mathrm{VBO}&=1.9905+1.9660-3.3719=0.585~\text{eV},\\
\mathrm{CBO}&=1.9905+6.1258-8.3987=-0.282~\text{eV}.
\end{align}
The valence edge of B is higher and its conduction edge lower, so the gap of B lies inside that of A. Layer A is a barrier to both holes and electrons of B.

\section{The naive scheme: one compromise length}

A box average of length $L$ replaces a function by its mean over a window centred on each point:
\begin{equation}
(\mathcal B_LU)(z)=\frac1L\int_{-L/2}^{L/2}U(z+x)\,dx .
\label{box}
\end{equation}
With two periods present, a tempting choice is one length between them, $L=(a+b)/2=2.75$~\AA. To see what it does inside a layer, put $z=0$ on an atomic plane and expand the bulk potential. The plane is a mirror plane, so the Fourier coefficients $U_n$ are real and $U_{-n}=U_n$:
\begin{equation}
U(z)=\bar U+\sum_{n\ge1}2U_n\cos\frac{2\pi nz}{p}.
\end{equation}
With $G_n=2\pi n/p$, each exponential is multiplied by a number:
\begin{align}
\frac1L\int_{-L/2}^{L/2}e^{iG_n(z+x)}dx
&=e^{iG_nz}\,\frac{2\sin(G_nL/2)}{G_nL}
=e^{iG_nz}S_n(L),\nonumber\\
S_n(L)&=\frac{\sin(\pi nL/p)}{\pi nL/p}.
\label{sinc}
\end{align}
The factor is even in $n$, so the cosine series keeps its form. After boxes of lengths $L_1,L_2,\dots$ the departure from the bulk mean is
\begin{equation}
\delta(z)=\sum_{n\ge1}2U_n\Big[\prod_jS_n(L_j)\Big]\cos\frac{2\pi nz}{p}.
\label{ripple}
\end{equation}
An offset read at $z_A$ in one layer and $z_B$ in the other, each measured from a plane of its own layer, has the error
\begin{equation}
\text{error}=\delta_B(z_B)-\delta_A(z_A).
\label{error}
\end{equation}

For the compromise length, $L/a=1.1$ and $L/b=0.917$. The first harmonics are $U_1=-2.474$~eV in A and $-2.018$~eV in B, with factors $S_1=-0.0894$ and $+0.0899$. The second harmonics are $-0.444$ and $-0.566$~eV, with factors $+0.0850$ and $-0.0868$. On the atomic planes all cosines equal one, and two harmonics give
\begin{align}
\delta_A&\approx2(-2.474)(-0.0894)+2(-0.444)(0.0850)\nonumber\\
&=0.442-0.075=0.367~\text{eV},\\
\delta_B&\approx2(-2.018)(0.0899)+2(-0.566)(-0.0868)\nonumber\\
&=-0.363+0.098=-0.265~\text{eV}.
\end{align}
The error is about $-0.63$~eV; the averaged superlattice profile gives $-0.653$~eV, the difference being due to higher harmonics. The box is too long for A and too short for B, so the factors $S_1$ have opposite signs. Since $U_1$ is negative in both layers, the two ripples have opposite signs on the planes, and the subtraction in \eqref{error} adds their magnitudes.

Midway between planes the first cosine changes sign and the second does not. Then $\delta_A\approx-0.442-0.075=-0.517$ and $\delta_B\approx0.363+0.098=0.461$~eV, an error near $+0.98$~eV. The full profile gives $+1.006$~eV.

The wrong length thus gives a range of offsets instead of one wrong offset. When the reading points move independently through one period of each layer, the apparent VBO runs from $-0.07$ to $1.59$~eV, a spread of 1.66~eV about a true value of 0.585~eV. The character of the interface changes with it. On the planes the apparent offsets are $-0.07$ and $-0.282-0.653=-0.94$~eV, both negative. Between planes they are $1.59$ and $-0.282+1.006=0.72$~eV, both positive. Either reading turns a junction with the gap of B inside that of A into a staggered one, and A loses its barrier for one type of carrier.

\section{What a correct length must do}

Equation \eqref{sinc} shows the cure for one layer. If $L=mp$ with $m$ a positive integer, then $\sin(\pi nm)=0$ for every $n\ge1$, and the whole ripple vanishes. For $m=1$ this says that the mean over one period does not depend on where the period begins.

The condition has to be met closely. Let $L=p(1+\varepsilon)$ with small positive $\varepsilon$. The window then contains one full period, which contributes $p\bar U$, and two extra strips of width $p\varepsilon/2$ next to $z\pm p/2$. By periodicity $U$ has the same value at these two points, so to leading order
\begin{align}
(\mathcal B_LU)(z)-\bar U
&\approx\frac{p\bar U+p\varepsilon\,U(z+p/2)}{p(1+\varepsilon)}-\bar U\nonumber\\
&=\frac{\varepsilon}{1+\varepsilon}\,[U(z+p/2)-\bar U]\nonumber\\
&\approx\varepsilon\,[U(z+p/2)-\bar U].
\label{misfit}
\end{align}
The error is the relative misfit times the raw ripple half a period away. In A the potential midway between planes lies 4.15~eV above the mean. A box 2\,\% too long, read on a plane, should err by $0.02\times4.15=0.083$~eV; the averaged profile gives 0.081~eV. The factor $1/(1+\varepsilon)$ dropped in the last step accounts for the difference. For an accuracy of 10~meV in this layer with a single box, the length must match the period to about 0.2\,\%. The second box introduced below also damps the ripple and relaxes this to about 1\,\% in the model. An unstrained bulk period may differ by more than either figure, so the length should be taken from the interior of the relaxed layer in the supercell.

Making an incompatible box very long is a poor substitute. Since $|S_n|\le p/(\pi nL)$, the ripple falls only as $1/L$ in general. To guarantee a first-harmonic amplitude below 10~meV in A, where $2|U_1|=4.95$~eV, this bound requires $L\ge2.5\times4.95/(0.01\pi)\approx394$~\AA, far more than the layer thickness.

\section{Two lengths in one filter}

A box of length $a$ flattens A but leaves a ripple in B, and a box of length $b$ does the reverse. Applying both in succession solves the problem:
\begin{equation}
\bar{\bar U}(z)=(\mathcal B_b\mathcal B_aU)(z).
\label{double}
\end{equation}
In A, the box $a$ produces the constant $M_A$, and the box $b$ leaves a constant unchanged. In B, the box $b$ removes the ripple. The order is immaterial because the factors in \eqref{ripple} multiply.

The argument requires the filter to see only bulk-like potential. The first box reaches $a/2$ to each side and the second $b/2$, so $\bar{\bar U}(z)$ uses points up to $(a+b)/2$ away. Let $w$ be the distance from the interface beyond which $U$ agrees with the shifted bulk potential within a chosen tolerance. A reading point at least $w+(a+b)/2$ from both faces of its layer satisfies this, and such a point exists if
\begin{equation}
t\ge a+b+2w .
\label{thickness}
\end{equation}
The filter is a weighted mean with non-negative weights that sum to one, so the averaged value in each layer then meets the same tolerance, and the lineup twice that. The condition is sufficient; somewhat thinner layers can also do, because the average dilutes a disturbance at the edge of the window.

In the model, comparison of the superlattice and bulk potentials gives $w=1.025$~\AA\ for a tolerance of 1~meV, to within the grid step of 0.025~\AA, and \eqref{thickness} asks for about $5.5+2.05=7.55$~\AA. With four cells per layer, 10 and 12~\AA, the layer centres give the lineup 1.9905~eV. With two cells, 5 and 6~\AA, they give 1.972~eV, and with one cell 0.804~eV. In the last case the filter mixes the two materials, and no choice of reading point within a layer supplies the missing bulk region. In a real interface $w$ also includes the reach of atomic relaxation and of charge rearrangement, and can be much larger.

A single box can serve both layers if it is a common multiple of the periods. Here $15~\text{\AA}=6a=5b$ works, but the same condition, with 15~\AA\ in place of $a+b$, asks for layers of $15+2w=17.05$~\AA. The two-length filter is safe at less than half of that, and it also works when $a/b$ is irrational and no common multiple exists.

The valence offsets below, in eV, come from the twelve-cell superlattice. Poisson's equation was solved by Fourier series and the boxes were applied by Simpson quadrature on a grid of 0.025~\AA.

\begin{center}
\begin{tabular}{lrr}
Box lengths & on planes & between planes\\ \hline
$a$ and $b$ & 0.585 & 0.585\\
$a$ alone & $-0.023$ & 1.571\\
$b$ alone & $-0.083$ & 1.477\\
2.75 \AA & $-0.069$ & 1.591\\
2.75 \AA, twice & 0.588 & 0.576\\
15 \AA & 0.585 & 0.585
\end{tabular}
\end{center}

With one correct length the error comes entirely from the other layer, yet it is about as large as with the compromise length. A box of 2.5~\AA\ misses the period of B by more than 2.75~\AA\ does, and the larger ripple in one layer replaces two smaller ones.

The fifth row looks almost right, and the reason is partly accidental. Two equal boxes square the factors, which reduces the first harmonic to $0.0894^2=0.0080$ of its raw size in A and $0.0899^2=0.0081$ in B. Squares are positive, so the ripples of the two layers now have the same sign on the planes, and again midway between them, and largely cancel in \eqref{error}. If the reading points move independently, the apparent VBO runs from 0.508 to 0.657~eV. The spread of 0.15~eV is over ten times the difference between the two entries in the row. A test of flatness must therefore move one reading point at a time.

The mean of \eqref{ripple} over a full period is zero, since each cosine integrates to zero. A badly filtered profile can thus be repaired by averaging it over one correct period in each layer. This applies the missing correct box after all, at the price of a wider filter.

\section{Polar layers}

In a ferroelectric layer the macroscopic potential may have a slope $F$. A centred box preserves it, because the odd part of the integrand cancels:
\begin{equation}
\frac1L\int_{-L/2}^{L/2}[c+F(z+x)]\,dx=c+Fz .
\end{equation}
The filter then returns a straight line in each layer, and the lineup is the difference of the two lines extrapolated to the interface. If the slopes are $F_A$ and $F_B$, moving the plane taken as the interface by $\delta$ changes this difference by $(F_B-F_A)\delta$, so the choice of plane must be stated with the lineup.

To model this, place polarization charges $+s$ and $-s$ per area on the two interfaces of the superlattice, with $+s$ where B follows A. Equation \eqref{poisson} gives $F_B-F_A=Ks$. The lineups at the two mirrored interfaces cancel around the period, so periodicity requires $F_At_A+F_Bt_B=0$. Inserting $F_A=-F_Bt_B/t_A$ into the first relation gives
\begin{equation}
F_B=\frac{Ks\,t_A}{t_A+t_B},\qquad F_A=-\frac{Ks\,t_B}{t_A+t_B}.
\end{equation}
For $s=2\times10^{-4}~e/\text{\AA}^2$, $Ks=0.0362$~eV/\AA, so $F_B=0.0362\times30/66=0.0165$ and $F_A=-0.0362\times36/66=-0.0197$~eV/\AA. The larger field is about 2~MV/cm. The model has no dielectric response, so $s$ stands for the net bound charge, induced polarization included. Its value, 0.32~$\mu$C/cm$^2$, is about a hundred times smaller than the spontaneous polarization of a typical ferroelectric, which must not be inserted for $s$ directly. The lines fitted to the averaged profile and extrapolated to the interface give 1.9905~eV, the lineup without polarization. This holds because the model adds only a symmetric charge sheet, centred on the plane used for the extrapolation. In a real ferroelectric, reversal of the polarization also moves atoms and charge at the interface, and the lineup itself may change. The two interfaces are then no longer mirror images, so their lineups need not cancel, and $F_At_A+F_Bt_B$ equals their difference instead of zero.

If a layer contains a uniform net charge density $\rho_0$, its macroscopic potential has a term $\tfrac12K\rho_0z^2$. The mean of $(z+x)^2$ over a box is $z^2+L^2/12$, so the two boxes shift this term by $K\rho_0(a^2+b^2)/24$. The shift is independent of position, and flatness of the residual ripple does not reveal it. It must be subtracted if free carriers or charged defects make it appreciable.

\section{The resulting procedure}

\begin{enumerate}
\item Relax the superlattice and measure $a$ and $b$ in the layer interiors.
\item Compute each bulk at that strain and structure, and record $E_v-\bar U$ and $E_c-\bar U$. The potential must be the same quantity, with the same pseudopotentials, as in the superlattice.
\item Apply \eqref{double} to the planar average $U(z)$ and read each layer at least $w+(a+b)/2$ from both of its faces, which requires \eqref{thickness}. Extrapolate to the interface if the profile is sloped.
\item Move each reading point separately through one period. To keep all these points at the distance given in step 3, the layer must be thicker than the minimum in \eqref{thickness} by one period. If the profile is sloped, subtract the fitted line first. A remaining variation with the period of the layer points to a wrong length; one that grows towards the interface may come from a thin layer or from a net charge within the layer.
\item Insert the lineup and the bulk edges into \eqref{vbo}.
\end{enumerate}

The averaging supplies $\Delta U$ and nothing more. Errors of the bulk band edges, such as those of an approximate density functional, enter \eqref{vbo} through their difference between B and A. A part common to both layers cancels; the rest remains, however flat the profile. The lineup itself comes from the computed interface charge and carries whatever error the functional makes in that charge.
